# Fowler-Nordheim prefactor at an abrupt silicon-oxide step, derived two ways

## Definitions and conventions

An electron in silicon ($x<0$) moves towards an oxide ($x>0$). Its energy $E$ is measured from the silicon conduction band edge, which is taken as flat. The oxide band edge lies at $\Phi-Fx$, where $\Phi$ is the step height and $F>0$ is the force, the elementary charge times the oxide field. Both bands are parabolic, with masses $m_s$ in silicon and $m_o$ in oxide along the normal. The wavevector parallel to the interface is zero. The oxide extends far beyond the exit point, and nothing returns from there.

The barrier seen by the electron is $H=\Phi-E>0$, and it ends at $x_t=H/F$. Define

$$k=\frac{\sqrt{2m_sE}}{\hbar},\qquad \kappa=\frac{\sqrt{2m_oH}}{\hbar},\qquad a=\frac{k}{m_s},\qquad b=\frac{\kappa}{m_o}.$$

In the oxide the wavenumber at the interface is imaginary, and $\kappa$ is its magnitude. So $\hbar a$ is a velocity, while $\hbar b$ only has the units of one.

With position-dependent mass the kinetic operator is taken as $-\frac{\hbar^2}{2}\frac{d}{dx}\frac1m\frac{d}{dx}$. Integrating the Schrödinger equation across the step shows that $\psi$ and $\psi'/m$ are continuous. The flux $J=\hbar\,\mathrm{Im}(\psi^*\psi'/m)$ is then continuous too. In silicon

$$\psi=e^{ikx}+r\,e^{-ikx},$$

with incident flux $\hbar k/m_s=\hbar a$. The transmission $T$ is the transmitted flux divided by $\hbar a$.

The local decay constant is $\sqrt{2m_oF(x_t-x)}/\hbar$. Its integral over the barrier is

$$\zeta=\frac{\sqrt{2m_oF}}{\hbar}\,\frac23x_t^{3/2}=\frac23\kappa x_t,\qquad 2\zeta=\frac{4\sqrt{2m_o}\,H^{3/2}}{3\hbar F}.$$

The result to be derived holds at leading order for $\zeta\gg1$:

$$T\simeq\frac{4ab}{a^2+b^2}\,e^{-2\zeta}.$$

## First derivation: matching Airy functions

**The outgoing wave.** In the oxide, $\psi''=(2m_oF/\hbar^2)(x_t-x)\psi$. Set

$$l=\left(\frac{\hbar^2}{2m_oF}\right)^{1/3},\qquad z=\frac{x_t-x}{l}.$$

Two derivatives in $x$ give $1/l^2$, and the right side is $(x_t-x)/l^3=z/l^2$, so $d^2\psi/dz^2=z\psi$. The Airy functions solve this equation. For $z=-\eta$ with $\eta\to\infty$ they behave as

$$\mathrm{Ai}\to\frac{\sin\varphi}{\sqrt\pi\,\eta^{1/4}},\qquad \mathrm{Bi}\to\frac{\cos\varphi}{\sqrt\pi\,\eta^{1/4}},\qquad \varphi=\tfrac23\eta^{3/2}+\tfrac{\pi}{4}.$$

Since $\eta$ grows with $x$, the outgoing combination is $u=\mathrm{Bi}+i\,\mathrm{Ai}\propto e^{i\varphi}$. The oxide wave is $\psi=Cu(z)$.

**The flux.** The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}$ is constant, because the equation has no first-derivative term. At large $\eta$, where $d/dz=-d/d\eta$, it equals $(\sin^2\varphi+\cos^2\varphi)/\pi=1/\pi$. Hence

$$\mathrm{Im}(u^*u')=\mathrm{Bi}\,\mathrm{Ai}'-\mathrm{Ai}\,\mathrm{Bi}'=-\frac1\pi.$$

Because $dz/dx=-1/l$, the transmitted flux is positive: $J=\hbar|C|^2/(\pi m_ol)$.

**Matching.** Let $z_0=x_t/l$, and let a subscript 0 denote values there. Continuity gives

$$1+r=Cu_0,\qquad ia(1-r)=-\frac{Cu_0'}{m_ol}.$$

With $L=a\,m_ol$, the second equation becomes $1-r=iCu_0'/L$. Adding the two removes $r$:

$$C=\frac{2}{u_0+iu_0'/L},\qquad T=\frac{J}{\hbar a}=\frac{|C|^2}{\pi L}.$$

The real part of the denominator of $C$ is $\mathrm{Bi}-\mathrm{Ai}'/L$ and the imaginary part is $\mathrm{Ai}+\mathrm{Bi}'/L$. Squaring and adding produces the cross term $2(\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Bi}\,\mathrm{Ai}')/L=2/(\pi L)$. Thus, with $M^2=\mathrm{Ai}^2+\mathrm{Bi}^2$ and $N^2=\mathrm{Ai}'^2+\mathrm{Bi}'^2$ at $z_0$,

$$T=\frac{4}{2+\pi LM^2+\pi N^2/L}.$$

This is the full answer of the model for any $H\geq0$. It respects $T\le1$. The last two terms sum to at least $2\pi MN$, and

$$M^2N^2=(\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Bi}\,\mathrm{Ai}')^2+(\mathrm{Ai}\,\mathrm{Ai}'+\mathrm{Bi}\,\mathrm{Bi}')^2\ge\frac1{\pi^2},$$

so the denominator is at least 4.

**The thick barrier.** For large positive $z$, $\mathrm{Ai}$ decays and

$$\mathrm{Bi}\to\frac{e^{\zeta}}{\sqrt\pi\,z^{1/4}}\,g,\qquad \zeta=\tfrac23z^{3/2},\quad g\to1.$$

The coefficient here is a standard property of $\mathrm{Bi}$; the second derivation obtains it independently. Inserting this form into the Airy equation gives, at first order, $2\sqrt z\,g'=-5/(16z^2)$. Integration yields $g=1+5/(48z^{3/2})=1+5/(72\zeta)$. The logarithmic derivative is $\sqrt z-1/(4z)=\sqrt z\,[1-1/(6\zeta)]$ to this order, so $\mathrm{Bi}'$ carries the factor $1+5/(72\zeta)-12/(72\zeta)=1-7/(72\zeta)$. Squaring,

$$\pi M^2\simeq\frac{e^{2\zeta}}{\sqrt{z_0}}\left(1+\frac{5}{36\zeta}\right),\qquad \pi N^2\simeq\sqrt{z_0}\,e^{2\zeta}\left(1-\frac{7}{36\zeta}\right).$$

From $\kappa^2=x_t/l^3=z_0/l^2$ follows $\sqrt{z_0}=\kappa l$, and therefore $L/\sqrt{z_0}=a\,m_o/\kappa=a/b$. The 2 in the denominator of $T$ is exponentially small beside the other terms. At leading order

$$T\simeq\frac{4e^{-2\zeta}}{a/b+b/a}=\frac{4ab}{a^2+b^2}\,e^{-2\zeta}.$$

Keeping the next terms gives the error relative to this leading value:

$$\frac{T_{\rm exact}}{T_{\rm leading}}-1\simeq\frac{7b^2-5a^2}{36\,\zeta\,(a^2+b^2)}.$$

**Limits.** For $a\ll b$ the prefactor is $4a/b$. At fixed $\Phi$ and masses, with $E\ll\Phi$, this is proportional to $\sqrt E$, so $T$ vanishes as $E\to0$ even though the exponential stays finite. The largest value of the prefactor is 2, at $a=b$. That value is not a probability; it multiplies a small exponential. As $H\to0$, $b\to0$ and the leading formula tends to zero, which is wrong because $\zeta$ is no longer large. At $H=0$, using $\mathrm{Bi}(0)=\sqrt3\,\mathrm{Ai}(0)$ and $\mathrm{Bi}'(0)=-\sqrt3\,\mathrm{Ai}'(0)$, the full result is finite:

$$T=\frac{4}{2+4\pi L\,\mathrm{Ai}(0)^2+4\pi\,\mathrm{Ai}'(0)^2/L}.$$

## Second derivation: a decaying wave and its leak

This route uses no Airy functions. It first finds how much flux leaks through the barrier for a given density at the interface, and then finds that density.

**The leak.** Let $s=x_t-x$ and $q=\sqrt{2m_oF}/\hbar$, so that $d^2\psi/ds^2=q^2s\,\psi$. Try the semiclassical form

$$W=s^{-1/4}e^{\sigma},\qquad \sigma=\tfrac23qs^{3/2}.$$

Since $W'/W=qs^{1/2}-1/(4s)$, one finds $W''=[q^2s+5/(16s^2)]W$. Writing $\psi=Wg$ therefore gives

$$(W^2g')'=-\frac{5}{16s^2}\,W^2g.$$

Now let $s=\rho e^{i\theta}$ be complex. On the ray $\theta=-2\pi/3$, $\sigma=-\frac23q\rho^{3/2}$, and $W$ decays at infinity. Start there with $g=1$ and $W^2g'=0$. Integrating twice and exchanging the order of integration,

$$g(s)-1=-\int_\infty^s\frac{5\,g(t)}{16t^2}\;\frac{1-e^{-2[\sigma(s)-\sigma(t)]}}{2q\,t^{1/2}}\,dt.$$

Follow the ray inwards to radius $\rho$, then the arc to $\theta=0$ or to $\theta=-\pi$. On the arc $\mathrm{Re}\,\sigma=\frac23q\rho^{3/2}\cos(3\theta/2)$. Along both paths $\mathrm{Re}\,\sigma$ never decreases, so the exponential in the integrand never exceeds 1 in modulus. The integral is then of order $1/(q\rho^{3/2})$, and $W$ is accurate at both ends when $q\rho^{3/2}\gg1$.

At $\theta=-\pi$, which is $x=x_t+\rho$, $s^{3/2}=\rho^{3/2}e^{-3i\pi/2}=i\rho^{3/2}$. The wave is

$$|\psi|\to\rho^{-1/4},\qquad \psi\propto e^{+\frac23iq\rho^{3/2}},$$

which is outgoing. Its phase gradient is $q\rho^{1/2}$, so the flux is $J=(\hbar/m_o)\,q\rho^{1/2}\rho^{-1/2}=\hbar q/m_o$. At the interface, $\theta=0$ and $\rho=x_t$, the same solution has $|\psi(0)|^2\simeq x_t^{-1/2}e^{2\zeta}$. Dividing, and using $q\sqrt{x_t}=\kappa$,

$$J\simeq\hbar b\,|\psi(0)|^2e^{-2\zeta}.$$

**The density at the step.** At $s=x_t$ the logarithmic derivative in $x$ is $-\kappa$, with relative corrections of order $1/\zeta$. To leading order the silicon side meets a simple decaying wave:

$$1+r=\psi(0),\qquad ia(1-r)=-b\,\psi(0).$$

The second equation gives $1-r=i(b/a)\psi(0)$. Adding, $2=(1+ib/a)\psi(0)$, and

$$|\psi(0)|^2=\frac{4a^2}{a^2+b^2}.$$

**The product.** Dividing the leak by the incident flux,

$$T\simeq\frac{b}{a}\cdot\frac{4a^2}{a^2+b^2}\,e^{-2\zeta}=\frac{4ab}{a^2+b^2}\,e^{-2\zeta}.$$

The two factors compete. Raising $b/a$ lowers the density at the step but raises the leak per unit density. This is why the product peaks at $a=b$.

## What each derivation assumes

Both derivations assume an abrupt step, continuity of $\psi$ and $\psi'/m$, and no returning wave. The Airy route also needs a strictly linear oxide band. In return it covers thin barriers, proves $T\le1$ and gives the first correction. The second route needs $\zeta\gg1$ from the start, but it uses linearity only through $W$. For another slowly varying barrier the same argument applies, with $\zeta$ replaced by the integral of the decay constant, provided the semiclassical form stays accurate on a path around the exit.

Abruptness matters in both. Consider a smooth band $(\Phi-Fx)/(1+e^{-x/w})$ with $w=0.6$ nm, $\Phi=3.1$ eV, $E=1$ eV, a field of 3 MV/cm and both masses equal to $0.42\,m_0$, where $m_0$ is the free-electron mass. Numerical integration of the Schrödinger equation, divided by the exponential of minus twice this barrier's own decay integral, gives a prefactor of 1.06. The abrupt formula gives 1.87 for the same $E$, $\Phi$ and masses. This step rises from 10% to 90% over about 2.6 nm, much wider than a real Si/SiO$_2$ interface, but narrow steps are affected too: $w=0.1$ nm, a rise over about 0.4 nm, gives 1.33, and $w=0.02$ nm gives 1.74.

## A worked case

Take $\Phi=3.1$ eV, $E=0.2$ eV, $m_s=0.916\,m_0$, $m_o=0.42\,m_0$ and a field of 8 MV/cm, so $F=0.8$ eV/nm. Then $H=2.9$ eV and $x_t=2.9/0.8=3.625$ nm. The definitions give $k=2.193$ and $\kappa=5.654$ nm$^{-1}$. With masses in units of $m_0$,

$$a=\frac{2.193}{0.916}=2.394,\qquad b=\frac{5.654}{0.42}=13.46,\qquad \frac ab=0.178,$$

$$\frac{4ab}{a^2+b^2}=\frac{4(0.178)}{1+0.178^2}=0.69,\qquad 2\zeta=\tfrac43(5.654)(3.625)=27.33.$$

In the second derivation's terms, the density at the step is about 0.12 of the incident density, and $b/a$ is about 5.6. The exponential is $1.354\times10^{-12}$, so the leading $T$ is $9.33\times10^{-13}$. The full Airy expression gives $9.47\times10^{-13}$, which is 1.41% above the leading value; the first correction predicts 1.35%.

With $E$, $\Phi$ and the masses held fixed, the field changes $T$ as follows.

| Field (MV/cm) | Leading $T$ | Full $T$ | Ratio |
|---|---|---|---|
| 6 | $1.03\times10^{-16}$ | $1.04\times10^{-16}$ | 1.0105 |
| 8 | $9.33\times10^{-13}$ | $9.47\times10^{-13}$ | 1.0141 |
| 10 | $2.21\times10^{-10}$ | $2.25\times10^{-10}$ | 1.0178 |
| 12 | $8.44\times10^{-9}$ | $8.62\times10^{-9}$ | 1.0217 |

The prefactor does not depend on field; the exponential carries the large change. The relative error grows roughly in proportion to the field because $\zeta\propto1/F$.

## Beside a real capacitor

These inputs are rough typical values for n-type Si(100) under an 8 nm thermal oxide, where 8 MV/cm means 6.4 V across the oxide, about two thirds of a rough breakdown field of 12 MV/cm. The last row of the table sits at that limit. Real devices break several assumptions by far more than 1.4%. Unless stated otherwise, each factor below multiplies $T$ with the other inputs held fixed; the factors are not independent and should not simply be multiplied together.

- **Image force.** Adding the classical attraction to silicon, with permittivities 11.7 and 2.1, and recomputing the decay integral multiplies the exponential by 6.8. This is only a rough size: the classical attraction diverges at the interface, and replacing $1/x$ by $1/(x+0.1\ \text{nm})$ in it lowers the factor to 3.2. The prefactor changes too, by an amount that depends on the same cutoff.
- **Oxide dispersion.** Multiplying the squared decay constant by $1-U/E_g$, where $U$ is the local barrier and $E_g=9$ eV, multiplies the exponential by 17 at unchanged mass. The prefactor depends on the oxide mass used in the matching: the factor $4ab/(a^2+b^2)$ rises by about 20% with the band-edge mass $0.42\,m_0$, and falls by about 17% with the energy-dependent two-band mass $0.42\,m_0\,(1-U/E_g)$. A mass fitted with a parabolic band may already absorb part of this.
- **Surface quantization.** Silicon is not field-free. A hard-wall triangular well without screening, its field reduced by the permittivity ratio 3.9/11.7, puts the lowest level at 0.34 eV. This is an estimate on the high side; $T$ at that energy is 8.6 times larger. Hartree screening by the surface electrons lowers the level to about 0.30 eV and the factor to about 4.7.
- **Gate reflection.** A coherent wave meeting a free-electron metal whose band bottom lies 15 eV below the oxide edge gives factors from 0.65 to 1.49 as the thickness runs from 7.7 to 8.3 nm at fixed field.
- **Thermal energy.** At 300 K, one extra $k_BT$ of normal motion gives 1.53. One $k_BT$ of parallel motion, with silicon mass $0.19\,m_0$ and conserved parallel wavevector, gives 1.22. The parallel energy can be well above $k_BT$: at 8 MV/cm the surface layer holds about $1.7\times10^{13}$ electrons per cm$^2$, which would fill a single twofold subband up to about 0.11 eV. A parallel energy of that size gives 2.3. This is an upper estimate: in a screened (Hartree, hard-wall) well at 300 K about a third of the charge sits in higher subbands, the Fermi level lies about 0.07 eV above the lowest level, and that energy gives 1.8.
- **Anisotropic mass.** A normal mass of $0.19\,m_0$ raises the prefactor from 0.69 to 1.36, if the large parallel wavevector of those valleys is ignored.
- **Trapped charge.** A sheet of $10^{12}$ electrons per cm$^2$ in mid-oxide, at fixed voltage, lowers the cathode field by 0.23 MV/cm and gives 0.44.

The matching rule is itself an assumption for a silicon valley meeting an amorphous oxide. The ordering $m^{-1/2}\frac{d^2}{dx^2}m^{-1/2}$ also conserves flux but makes $\psi'/\psi$ continuous; it replaces $a/b$ by $k/\kappa$ and gives 1.35 instead of 0.69. The prefactor is thus well determined only within the model, with its abrupt step and its matching rule, but a prediction of current would first need better values for the barrier and the states in front of it.
